\section*{Why silicon and germanium have no zone-centre LO–TO splitting}

\section{Question}

In gallium arsenide the long-wavelength longitudinal optical (LO) phonon has a higher frequency than the transverse optical (TO) phonon. Silicon and germanium have nearly the same crystal structure, also with two atoms per primitive cell, yet their three optical modes meet at one frequency at the zone centre. Why?

\section{What the bond electrons do}

Each silicon atom has a core of charge $+4e$ and four bonds with two electrons each. Displace one sublattice by a small vector $\mathbf u$ and hold the other still. The cores carry a dipole $+4e\mathbf u$ per cell. The midpoint of every bond moves by $\mathbf u/2$. If each electron pair stays centred on its bond, the eight electrons contribute $-8e\,\mathbf u/2=-4e\mathbf u$, and the total dipole is zero.

The pair has no reason to leave the midpoint, because the atoms at the two ends are identical. In gallium arsenide the ends differ, the pair sits off centre, and its position along the bond can change as the bond is stretched. The cancellation is then lost. What follows replaces this picture by an argument that does not depend on assigning electrons to bonds.

\section{How a dipole splits the modes}

Let $\mathbf u_1$ and $\mathbf u_2$ be displacements of the two atoms, the same in every cell of volume $\Omega$. The Born effective charge of atom $\kappa$ is defined at zero macroscopic electric field by
\begin{equation}
Z_{\kappa,\alpha\beta}=\frac{\Omega}{e}\,\frac{\partial P_\alpha}{\partial u_{\kappa\beta}} ,
\end{equation}
where $\mathbf P$ is the polarization, including that of the electrons. The crystal is an insulator, and the electrons follow the atoms adiabatically.

Take first a cubic polar crystal with $Z_1=Z$ and $Z_2=-Z$, and let $\mathbf w=\mathbf u_1-\mathbf u_2$. To second order, the energy per cell at fixed field $\mathbf E$ is
\begin{equation}
\mathcal F=\tfrac12Kw^2-eZ\,\mathbf w\cdot\mathbf E-\tfrac12\Omega\varepsilon_0(\varepsilon_\infty-1)E^2 ,
\end{equation}
with $K$ the stiffness at zero field and $\varepsilon_\infty$ the relative permittivity with the atoms clamped. Since $\Omega\mathbf P=-\partial\mathcal F/\partial\mathbf E$ and the force on $\mathbf w$ is $-\partial\mathcal F/\partial\mathbf w$,
\begin{align}
\mathbf P&=\frac{eZ}{\Omega}\mathbf w+\varepsilon_0(\varepsilon_\infty-1)\mathbf E, \label{P}\\
\mu\ddot{\mathbf w}&=-K\mathbf w+eZ\mathbf E. \label{motion}
\end{align}
Here $\mu=m_1m_2/(m_1+m_2)$, because equal and opposite forces act on the two atoms. The same $Z$ appears in both lines because both come from the one mixed term in $\mathcal F$.

Now let $\mathbf w$ vary as a wave with wavevector $\mathbf q$, small compared with the zone boundary but large compared with $\omega/c$. Retardation is then negligible, so $\mathbf E$ is parallel to $\mathbf q$. With no free charge, $\mathbf q\cdot(\varepsilon_0\mathbf E+\mathbf P)=0$.

For a transverse wave $\mathbf q\cdot\mathbf w=0$. The last condition becomes $\varepsilon_0\varepsilon_\infty\,\mathbf q\cdot\mathbf E=0$, so $\mathbf E=0$ and $\mu\omega_{TO}^2=K$.

For a longitudinal wave all vectors are parallel and $\mathbf P=-\varepsilon_0\mathbf E$. Inserting (\ref{P}) gives
\begin{equation}
\varepsilon_0\varepsilon_\infty\mathbf E=-\frac{eZ}{\Omega}\mathbf w
\quad\Longrightarrow\quad
\mathbf E=-\frac{eZ}{\varepsilon_0\varepsilon_\infty\Omega}\mathbf w .
\end{equation}
In (\ref{motion}) this field adds to the restoring force: $\mu\omega_{LO}^2=K+e^2Z^2/(\varepsilon_0\varepsilon_\infty\Omega)$. Subtracting the transverse result,
\begin{equation}
\mu(\omega_{LO}^2-\omega_{TO}^2)=\frac{e^2Z^2}{\varepsilon_0\varepsilon_\infty\Omega}. \label{split}
\end{equation}
The splitting is quadratic in $Z$, so reversing the sign of both charges changes nothing.

This macroscopic formula was tested on a microscopic lattice: a zincblende array of ions with charges $\pm e$ and polarizabilities $0.01a^3$ and $0.02a^3$, where $a$ is the cube edge. Summing all dipole fields gave a stiffness difference of $50.40$ in units of $e^2/a^3$ (Gaussian units). Formula (\ref{split}), with the lattice's own Born charge and permittivity, gave the same value.

\section{Two conditions on the charges}

\subsection{Rigid translation}

Move the whole crystal by $\mathbf u_1=\mathbf u_2=\mathbf u$. A change of bulk polarization is the current density integrated over time. Rigid motion carries the average charge density with it, and this is zero in a neutral crystal, so no average current flows. Therefore
\begin{equation}
0=\Omega\,\Delta P_\alpha=e\sum_\beta(Z_1+Z_2)_{\alpha\beta}u_\beta .
\end{equation}
This holds for every $\mathbf u$, which gives the acoustic sum rule
\begin{equation}
Z_1+Z_2=0. \label{asr}
\end{equation}
It also holds in gallium arsenide, and by itself it allows any value of $Z_1$.

\subsection{Inversion that exchanges the atoms}

In the diamond structure the midpoint of a bond is an inversion centre. Inversion about it carries atom 1 to the site of atom 2 and reverses its displacement. The inverted crystal therefore has
\begin{equation}
\mathbf u_1'=-\mathbf u_2,\qquad \mathbf u_2'=-\mathbf u_1,\qquad \Delta\mathbf P'=-\Delta\mathbf P .
\end{equation}
Because the atoms are identical, the inverted crystal obeys the same linear law with the same $Z_1$ and $Z_2$:
\begin{equation}
-Z_1\mathbf u_2-Z_2\mathbf u_1=-(Z_1\mathbf u_1+Z_2\mathbf u_2).
\end{equation}
Collecting terms gives $(Z_1-Z_2)(\mathbf u_1-\mathbf u_2)=0$ for all displacements, so
\begin{equation}
Z_1=Z_2. \label{inv}
\end{equation}
Together with (\ref{asr}) this gives $2Z_1=0$, and both Born charges vanish.

The two conditions do different work. An optical mode of two equal masses has $\mathbf u_2=-\mathbf u_1$, and its dipole is $e(Z_1-Z_2)\mathbf u_1$. Inversion alone removes it. The sum rule is needed for the stronger statement that each atom's charge is zero.

The same reasoning applies to the electrons alone. Their two contributions are equal by inversion and add to $-8$ for rigid translation, so each is $-4$. This is the cancellation found in the bond picture.

\section{Why all three modes then coincide}

With $Z=0$ the right side of (\ref{split}) vanishes, and the field-free stiffness remains. In general it is a matrix $K_{\alpha\beta}$ acting on $\mathbf w$. The tetrahedral surroundings of each atom restrict it. A half-turn about $z$ reverses $w_x$ and $w_y$ but not $w_z$, so $K_{xz}=-K_{xz}=0$, and likewise $K_{yz}=0$. A half-turn about $x$ removes $K_{xy}$. A threefold rotation about $[111]$ permutes $x$, $y$ and $z$ and makes the diagonal elements equal. Hence $K_{\alpha\beta}=K\delta_{\alpha\beta}$, and the restoring force does not depend on the direction of vibration.

Both ingredients are needed for the degeneracy: no macroscopic field, and an isotropic short-range force. It is a statement about $\mathbf q\to0$. At finite $\mathbf q$ the symmetry is lower, and the branches may separate without any polar field.

\section{Where the argument stops}

Inversion symmetry is not sufficient unless it exchanges the atoms. In rocksalt each atom sits on an inversion centre. Inversion there gives $\mathbf u_1'=-\mathbf u_1$ and $\mathbf u_2'=-\mathbf u_2$, and the linear law then satisfies $\Delta\mathbf P'=-\Delta\mathbf P$ for any $Z_1$ and $Z_2$. The Born charges survive.

Nor is it sufficient that the crystal be an element. With three identical atoms per cell, one on an inversion centre and two exchanged by it, the conditions read $Z_a=Z_c$ and $Z_a+Z_b+Z_c=0$. They allow $Z_b=-2Z_a\neq0$.

For two identical atoms the result is stronger than a statement about small displacements. Place them at $0$ and $\mathbf d$. The map $\mathbf r\to\mathbf d-\mathbf r$ exchanges them and carries the lattice into itself, whatever $\mathbf d$ is. If $\mathbf d$ changes while the midpoint is held fixed, the atoms have opposite velocities, and the moving crystal is also unchanged by the inversion. A current would be reversed, so there is none. The polarization stays constant throughout the motion, provided that the crystal remains insulating and its electrons do not break the symmetry spontaneously.

A uniform strain turns one lattice into another, and the same map still works. The Born charges therefore remain zero in uniformly strained silicon. A strain that is not equal in all directions does remove the isotropy of $K_{\alpha\beta}$, so the triplet can split for a non-polar reason.

\section{Numbers from a simple crystal model}

The model has one $s$ and three $p$ orbitals per atom, with $E_p-E_s=7$ eV. Nearest-neighbour hoppings are $\hbar^2/(m_ed^2)$ times $-1.4$ ($ss\sigma$), $1.8$ ($sp\sigma$), $3.2$ ($pp\sigma$) and $-0.8$ ($pp\pi$), where $d$ is the bond length. A pair repulsion proportional to $d^{-4}$ is fixed so that the chosen lattice constant is in equilibrium. In the GaAs-like case the orbital energies of the two atoms differ by 4 eV and the core charges are 3 and 5.

\begin{center}
\begin{tabular}{lccc}
 & Si-like & Ge-like & GaAs-like\\ \hline
$a$ (nm) & 0.543 & 0.566 & 0.565\\
Born charge of atom 1 ($e$) & 0 & 0 & 1.30\\
$K$ (eV/nm$^2$) & 1590 & 1340 & 1101\\
Field-free phonon (meV) & 68.8 & 39.3 & 35.7
\end{tabular}
\end{center}

In the Si-like and Ge-like crystals the electronic charge of each atom is $-4.000e$, which cancels the core. The stiffness is the same along $[001]$, $[110]$ and $[111]$. Moving one Si-like sublattice by 0.027 nm, more than a tenth of the bond length, produces no dipole beyond rounding error. The same motion in the GaAs-like crystal gives about $0.04\,e\,$nm per cell.

The GaAs-like charge can be read as a force per unit field. The static charge, core minus orbital population, is $0.18e$. The other $1.12e$ comes from charge that flows along the bonds as the atom moves. A small static charge thus does not imply a small Born charge. A separate calculation from the change of polarization gives $1.34e$ and $1.31e$ on meshes of 10 and 20 points per direction, and $1.30e$ after extrapolation. The $1.37e$ in the numerical output belongs to a coarser mesh of 8.

With $e^2/\varepsilon_0=18.1$ eV\,nm, $\Omega=a^3/4=0.0451$ nm$^3$ and a rough $\varepsilon_\infty=11$, the polar stiffness is
\begin{equation}
\frac{18.1\times1.303^2}{11\times0.0451}\ \text{eV/nm}^2\approx 62\ \text{eV/nm}^2,
\end{equation}
so that
\begin{equation}
\hbar\omega_{LO}=35.70\sqrt{1+\frac{61.9}{1100.8}}\ \text{meV}=36.7\ \text{meV}.
\end{equation}
The splitting is 1.0 meV. This value depends on the permittivity, here chosen close to that of real gallium arsenide. The model's own permittivity is only about 5.0 and would give 2.1 meV. In the Si-like and Ge-like crystals the added term is zero.

A rocksalt crystal with $a=0.500$ nm, cores 2 and 6 and a 10 eV offset has Born charges near $\pm2.8e$, despite its inversion centres. The 8-point mesh used in the numerical output gives $\pm2.88e$, about $0.06e$ too large. The cation's charge exceeds its core charge of 2, which means that the electrons' centre moves opposite to the cation.

\section{Strain and an applied field}

Stretch the Si-like crystal by 1\% along $z$ with its lateral dimensions held fixed. The Born charges stay at zero, but the phonon energies become 67.96 meV for vibration along $z$ and 68.16 meV along $x$ on the 8-point mesh. A finer mesh lowers both by about 0.003 meV. The size and sign of this 0.2 meV difference are specific to the model, but any such difference is tied to the crystal axis. A polar splitting would be tied to the angle between vibration and wavevector.

An electric field does break the inversion symmetry. The electronic polarization $P_\alpha=\varepsilon_0\chi_{\alpha z}E_z$ changes when an atom moves, because the susceptibility $\chi$ changes. Define the Born charge as before, but with the derivative taken at the fixed field $E_z$ instead of at zero field. Then
\begin{equation}
Z_{\alpha\beta}=\frac{\varepsilon_0\Omega}{e}\,\frac{\partial\chi_{\alpha z}}{\partial u_\beta}\,E_z .
\end{equation}
By cubic symmetry $\partial\chi_{xz}/\partial u_y$ equals $\partial\chi_{xy}/\partial u_z$, which is about 40 nm$^{-1}$ in the model. At 0.3 MV/cm $=0.03$ V/nm, roughly the breakdown field of silicon, and with $\Omega=0.0400$ nm$^3$,
\begin{equation}
|Z_{xy}|=\frac{0.0400\times40\times0.03}{18.1}\approx2.7\times10^{-3}.
\end{equation}
For $\mathbf q$ along $[110]$ the longitudinal mode feels this full charge. Since the added stiffness $\delta K$ is small, $\delta\omega\approx\omega\,\delta K/(2K)$. With a rough $\varepsilon_\infty=12$ the polar part of the splitting is about 6 neV. It grows as $E_z^2$. Other changes of the force constants by the field are not included in this figure. They are also of order $E_z^2$, and in this model they are larger, shifting the phonon energies by some tens of neV when the cell is held fixed. If the crystal is free to strain in the field, the strain shifts them further.

\section{The model beside the real crystals}

The zeros follow from symmetry and do not depend on the parameters. The other numbers do. Real optical phonons lie at roughly 64 meV in silicon and 37 meV in germanium, so the model's frequencies are several per cent too high. Its silicon gap of 3.6 eV is far above the real value of about 1.1 eV, and its permittivity of 5.5 is about half the real one. The field-induced charge is therefore an order-of-magnitude estimate. Even a charge ten times larger would give a polar splitting of only about 0.6 $\mu$eV.

The real splitting in gallium arsenide is roughly 3 meV, and its Born charge is roughly $2e$. Putting $Z=2$ into (\ref{split}), with the model's $K$ and the same $\varepsilon_\infty$, raises the splitting from 1.0 to 2.3 meV. The low model charge thus accounts for most of the discrepancy. The model omits the self-consistent response of the electrons, dipoles within each atom and hopping to more distant neighbours.

For transport, the relevant quantity is the potential that accompanies the longitudinal field. Because $\mathbf E=-\nabla\phi$, its amplitude is $|\phi|=|\mathbf E|/q$, which grows as $1/q$ at fixed vibration amplitude. This is the long-range coupling that scatters electrons and forms polarons in polar semiconductors. In unperturbed silicon and germanium the coefficient of this $1/q$ term is zero. A vanishing Born charge does not forbid couplings that stay finite as $q\to0$. One is the short-range change of the crystal potential. Another comes from quadrupoles induced by the moving atoms, whose potential depends on the direction of $\mathbf q$. The conduction valleys of real silicon lie on the $\langle100\rangle$ axes. For an electron that stays in one of them, symmetry removes the short-range part at the valley minimum as $q\to0$, but not the quadrupole part. This depends on where the valley lies. At the L point, where germanium has its valleys and where the Si-like model has its conduction minimum, the short-range part is allowed.

\section*{Numbers as computed}
\begin{verbatim}
Ion lattice (charges +1,-1; unit e^2/a^3 for stiffness)
  Born charge 2.0107 e, eps_inf 4.0320
  LO-TO stiffness: lattice sum 50.4000, formula 50.4000
Model: E_p-E_s 7.0 eV; hopping coefficients -1.4, 1.8, 3.2, -0.8
Si-like: a 0.543 nm, offset 0.0 eV, gap 3.58 eV
  electronic charges -4.000, -4.000 e; cores (4, 4) e
  Born charges (mesh 8) -0.000, 0.000 e; |sum| 1e-14 e
Ge-like: a 0.566 nm, offset 0.0 eV, gap 2.81 eV
  electronic charges -4.000, -4.000 e; cores (4, 4) e
  Born charges (mesh 8) 0.000, -0.000 e; |sum| 5e-14 e
GaAs-like: a 0.565 nm, offset 4.0 eV, gap 3.78 eV
  electronic charges -1.632, -6.368 e; cores (3, 5) e
  Born charges (mesh 8) 1.368, -1.368 e; |sum| 1e-14 e
rocksalt: a 0.500 nm, offset 10.0 eV, gap 4.05 eV
  electronic charges 0.884, -8.884 e; cores (2, 6) e
  Born charges (mesh 8) 2.884, -2.884 e; |sum| 3e-14 e
Sublattice moved by 0.0269 nm: cell dipole
  Si-like 1e-16 e nm, GaAs-like 0.0375 e nm
GaAs-like cation: static 0.179 e + transfer 1.124 e = 1.303 e
  mesh 12 to 16 shift -2.7e-06 e
  Berry phase: mesh 10 1.344, mesh 20 1.313, extrapolated 1.303 e
Si-like: stiffness [001],[110],[111] 1589.6, 1589.6, 1589.6 eV/nm^2
  field-free optical phonon 68.77 meV (mesh 8 to 12 shift -3.3e-03 meV)
Ge-like: stiffness [001],[110],[111] 1339.9, 1339.9, 1339.9 eV/nm^2
  field-free optical phonon 39.28 meV (mesh 8 to 12 shift -4.0e-03 meV)
GaAs-like: stiffness [001],[110],[111] 1100.8, 1100.8, 1100.8 eV/nm^2
  field-free optical phonon 35.70 meV (mesh 8 to 12 shift 4.1e-05 meV)
GaAs-like, eps_inf 11 (rough): polar stiffness 61.9 eV/nm^2
  TO 35.70 meV, LO 36.69 meV, splitting 0.99 meV
Si-like, 1% stretch along z: largest Born charge 1e-14 e
  phonon along z 67.96 meV, along x 68.16 meV
Si-like model eps_inf 5.55; rough real value 12
  chi_xy at u_z 0.005 nm: 0.2019; from slow wave 0.2019
  d chi_xy/d u_z 40.39 per nm
  field 0.30 MV/cm: induced Born charge 2.7e-03 e
  polar part of the LO-TO splitting 5.9e+00 neV
\end{verbatim}
